# Linear-to-bent transition in the two-dimensional vibron model

## Premises and conventions

- One bending mode with a two-dimensional displacement; stretches and overall rotation are left out.
- Bosons $\sigma,\tau_x,\tau_y$ with $[\tau_x,\tau_x^\dagger]=1$ etc. Their total number $N$ is fixed.
- $n=\tau_x^\dagger\tau_x+\tau_y^\dagger\tau_y$ and $\tau\cdot\tau=\tau_x^2+\tau_y^2$.
- Pairing operator $P=A^\dagger A$, with $A=\sigma^2-\tau\cdot\tau$.
- Energies are in units of a scale $S$, and $0<\xi<1$:

$$H=(1-\xi)\,n+\frac{\xi}{N-1}P .$$

- Phase transitions refer to $N\to\infty$ at fixed energy per boson.

## 1. Coherent-state energy

Put all $N$ bosons into one mode:

$$|r\rangle=\frac{(b^\dagger)^N}{\sqrt{N!}}|0\rangle,\qquad b^\dagger=\frac{\sigma^\dagger+r\,\tau_x^\dagger}{\sqrt{1+r^2}} .$$

An annihilator acts on $(b^\dagger)^N$ as a derivative. So $\sigma$ brings down the amplitude $1/\sqrt{1+r^2}$, and $\tau_x$ brings down $r/\sqrt{1+r^2}$. Hence

$$\langle n\rangle=N\frac{r^2}{1+r^2},\qquad A|r\rangle_N=\sqrt{N(N-1)}\;\frac{1-r^2}{1+r^2}\,|r\rangle_{N-2}.$$

The squared norm of the second expression is $\langle P\rangle$. The factor $N-1$ cancels, and the energy per boson is

$$\boxed{\varepsilon(r)=(1-\xi)\frac{r^2}{1+r^2}+\xi\left(\frac{1-r^2}{1+r^2}\right)^2}$$

With $u=r^2/(1+r^2)$ we have $(1-r^2)/(1+r^2)=1-2u$, so

$$\varepsilon=\xi+(1-5\xi)\,u+4\xi u^2 .$$

**Complex amplitudes do not lower the minimum.** For a general condensate with amplitudes $(z_0,z_x,z_y)$, $|z_0|^2=1-u$, the same steps give

$$h=(1-\xi)u+\xi\,|z_0^2-z_x^2-z_y^2|^2 .$$

- $u\le\tfrac12$: since $|z_x^2+z_y^2|\le u$, the modulus is at least $1-2u$. Real amplitudes reach this bound.
- $u>\tfrac12$: $h\ge(1-\xi)u>(1-\xi)/2$, which is the value of $\varepsilon$ at $u=\tfrac12$.

So the minimum of $h$ is that of $\varepsilon$ on $0\le u\le\tfrac12$.

**Link to the ground state.** By the variational principle, $N\min\varepsilon$ bounds the ground energy from above. The Berezin–Lieb inequality bounds it from below by the minimum of the upper symbol. $H$ is a polynomial of degree two in the U(3) generators with the scaling above, so the upper symbol per boson differs from $h$ by $O(1/N)$. Therefore $E_{\rm ground}/N\to\min\varepsilon$.

## 2. Ground-state transition

The parabola in $u$ opens upward, with slope $1-5\xi$ at $u=0$.

- $\xi\le\tfrac15$: the minimum is at $u=0$, so $r_e=0$ (linear) and $\varepsilon_{\min}=\xi$.
- $\xi>\tfrac15$: the stationary point is $u_e=(5\xi-1)/(8\xi)$, which is below $\tfrac12$ because $\xi<1$.

Converting back with $r^2=u/(1-u)$:

$$\boxed{r_e^2=\frac{5\xi-1}{8\xi-(5\xi-1)}=\frac{5\xi-1}{3\xi+1}}\qquad(\xi>\tfrac15,\ \text{bent})$$

$$\varepsilon_{\min}=\xi-\frac{(5\xi-1)^2}{16\,\xi}.$$

The subtracted term is the barrier to linearity per boson.

**Order.** At $\xi=\tfrac15$ the subtracted term and its first derivative vanish, so $\varepsilon_{\min}$ and $\varepsilon_{\min}'$ are continuous. The second derivative is $0$ on the linear side and $-1/(8\xi^3)$ on the bent side. It jumps to $-5^3/8$ at $\xi=\tfrac15$: the transition is of second order.

## 3. Classical Hamiltonian

Choose the overall phase so that $z_0$ is real, and write $(z_x,z_y)=(\mathbf q+i\mathbf p)/\sqrt2$. Then $[q_k,p_k]=i/N$ to leading order, so $1/N$ plays the part of $\hbar$. Using $u=(q^2+p^2)/2$,

$$z_0^2-z_x^2-z_y^2=1-\frac{q^2+p^2}{2}-\frac{q^2-p^2}{2}-i\,\mathbf q\cdot\mathbf p=1-q^2-i\,\mathbf q\cdot\mathbf p ,$$

$$h=\frac{1-\xi}{2}(p^2+q^2)+\xi\left[(1-q^2)^2+(\mathbf q\cdot\mathbf p)^2\right].$$

**Near $r=0$**, to second order,

$$h\simeq\xi+\frac{1-\xi}{2}p^2-\frac{5\xi-1}{2}q^2 .$$

For $\xi>\tfrac15$ this is an unstable fixed point at energy $\xi$, with rate

$$\lambda=\sqrt{(1-\xi)(5\xi-1)} .$$

**Near the bent minimum**, $q_e^2=2u_e=(5\xi-1)/(4\xi)$. For radial motion, $h_{pp}=1-\xi+2\xi q_e^2=(3\xi+1)/2$ and $h_{qq}=1-5\xi+12\xi q_e^2=2(5\xi-1)$. The harmonic bending quantum is

$$\omega_e=\sqrt{h_{pp}h_{qq}}=\sqrt{(5\xi-1)(3\xi+1)} .$$

## 4. Excited-state transition

Take vibrational angular momentum $\ell=0$, so $\mathbf p\parallel\mathbf q$, and $\tfrac15<\xi<1$. Set

$$x=q^2,\quad e=\varepsilon-\xi,\quad a=\frac{5\xi-1}{2},\quad b=\frac{1-\xi}{2}.$$

Here $\varepsilon$ is the energy per boson of the orbit. Energy conservation gives

$$p^2=\frac{e+ax-\xi x^2}{b+\xi x}.$$

Since $a+b=2\xi$, the condition $q^2+p^2\le2$ reduces to $e\le1-\xi$. It holds near $e=0$.

The velocity is $\partial h/\partial p=2(b+\xi x)p$. One radial cycle, out and back, takes

$$T(e)=\int\frac{dx}{2\sqrt{x\,(b+\xi x)(e+ax-\xi x^2)}} .$$

Factor $e+ax-\xi x^2=\xi(x_+-x)(x-x_-)$. As $e\to0$, $x_+\to a/\xi$ and $x_-\simeq-e/a$. Thus

$$T=\int_{\max(0,x_-)}^{x_+}\frac{g(x)\,dx}{\sqrt{x(x-x_-)}},\qquad g(x)=\frac{1}{2\sqrt{\xi(x_+-x)(b+\xi x)}} .$$

Split the range at a fixed small $\delta$:

- Above $\delta$ the integral stays bounded, since the endpoint $x_+$ is an integrable inverse square root.
- Below $\delta$, $g(x)-g(0)=O(x)$ contributes a bounded amount.
- The rest is $g(0)$ times $2\,\mathrm{arcosh}\sqrt{\delta/x_-}$ for $e<0$, or $2\,\mathrm{arsinh}\sqrt{\delta/|x_-|}$ for $e>0$. Both equal $\ln(1/|e|)+O(1)$.

Since $g(0)=1/(2\sqrt{ab})+O(e)$ and $2\sqrt{ab}=\lambda$,

$$T(e)=\frac1\lambda\ln\frac1{|e|}+O(1).$$

**Level spacing.** Bohr–Sommerfeld quantisation at fixed $e\neq0$ and $N\to\infty$ reads $J=\oint p\,dq=2\pi(\nu+\text{const})/N$. Also $dJ/d\varepsilon=\oint dq/(\partial h/\partial p)=T$. One step in $\nu$ changes $\varepsilon$ by $2\pi/(NT)$, and the total energy $N\varepsilon$ by

$$\boxed{\Delta E=\frac{2\pi}{T(e)}\simeq\frac{2\pi\lambda}{\ln(1/|e|)}\;\longrightarrow\;0\quad(e\to0^\pm)}$$

The density of $\ell=0$ levels diverges logarithmically at $\varepsilon=\xi$, the energy of $r=0$. This is the excited-state transition. In the finite-$N$ example of section 6 it appears as a minimum of the spacing against $\nu$, the Dixon dip.

## 5. Finite-$N$ matrix for $\ell=0$

With $\tau_\pm=(\tau_x\mp i\tau_y)/\sqrt2$ we have $\tau\cdot\tau=2\tau_+\tau_-$, so $H$ conserves $\ell=n_+-n_-$. For $\ell=0$, $n_+=n_-=n/2$ and $\tau\cdot\tau\,|n\rangle=n\,|n-2\rangle$. Then

$$A|n\rangle_N=\sqrt{(N-n)(N-n-1)}\,|n\rangle_{N-2}-n\,|n-2\rangle_{N-2}.$$

Overlaps of these vectors give

$$\langle n|P|n\rangle=(N-n)(N-n-1)+n^2,$$

$$\langle n-2|P|n\rangle=-n\sqrt{(N-n+2)(N-n+1)} .$$

For even $N$, $n=0,2,\dots,N$: $H$ is a tridiagonal matrix of order $N/2+1$.

## 6. Illustration: model bend for triplet CH$_2$

Assumed parameters: $N=$ 40, $\xi=$ 0.3, $S=$ 1000 cm$^{-1}$. The results are those of this model bender, not measured properties of CH$_2$.

- Since $\xi>\tfrac15$, the equilibrium is bent, with $r_e=$ 0.513.
- Barrier to linearity: $NS(5\xi-1)^2/(16\xi)=$ 2083 cm$^{-1}$.
- Harmonic quantum: $S\omega_e=$ 975 cm$^{-1}$.

Diagonalising the matrix of section 5 gives the $\ell=0$ levels $G_\nu$, counted from $\nu=0$:

| $\nu$ | $G_\nu$ / cm$^{-1}$ | $G_{\nu+1}-G_\nu$ / cm$^{-1}$ |
|---|---|---|
| 0 | 0 | 952 |
| 1 | 952 | 800 |
| 2 | 1753 | 656 |
| 3 | 2408 | 763 |
| 4 | 3171 | 957 |

On the same scale the energy of $r=0$, $NS\xi$, lies at 2274 cm$^{-1}$. It falls between $\nu=2$ and $\nu=3$, and that interval has the smallest of the five spacings: the Dixon dip of this model sits at the linear configuration's energy.